\section*{Bloch--Gr\"uneisen power laws for a two-dimensional electron gas}

A degenerate two-dimensional electron gas in a three-dimensional crystal loses drift momentum to acoustic phonons. The task is to find how the loss rate $1/\tau_{\rm tr}$ depends on temperature $T$ and Fermi wavevector $k_F$. Stop at each \textbf{Predict} and write down an answer before reading on.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item Electrons occupy one subband with $E_k=\hbar^2k^2/2m$ and total degeneracy $g$ (spin times valleys). Their sheet density is $n=gk_F^2/4\pi$, and $v_F=\hbar k_F/m$. Scattering stays within a valley.
\item Phonons are those of an unbounded, isotropic medium of density $\rho$, with $\omega=v_sQ$. Here $\mathbf Q=(\mathbf q,q_z)$, where $\mathbf q$ lies in the plane of the gas. They stay in equilibrium, with $N=1/(e^{\hbar\omega/k_BT}-1)$.
\item The gas drifts as a displaced Fermi disc, $f_{\mathbf k}=f_0(E_k-\hbar\mathbf k\cdot\mathbf u)$, with small drift velocity $\mathbf u$. The rate $1/\tau_{\rm tr}$ is defined by $d\mathbf P/dt=-\mathbf P/\tau_{\rm tr}$ for the total momentum $\mathbf P$.
\item We keep the leading order in $v_s/v_F\to0$ at fixed $T/T_{BG}$, where
\begin{equation}
T_{BG}=\frac{2\hbar k_Fv_s}{k_B}.
\label{tbg}
\end{equation}
\end{itemize}

With the Fermi temperature $T_F=\hbar v_Fk_F/2k_B$, one has $T_{BG}/T_F=4v_s/v_F$. The last premise therefore also makes the gas degenerate.

\subsection*{2. The coupling}

A phonon mode in a crystal of volume $V$ has squared displacement amplitude $\hbar/(2\rho V\omega)$. A scalar deformation potential $D$ multiplies the divergence of the displacement, which brings in a factor $Q$. A piezoelectric potential has a gradient proportional to the strain, so it is proportional to the displacement itself. We write its strength as $P$, an energy per length, with its direction dependence replaced by a constant.

\textbf{Predict:} which powers of $Q$ appear in the squared matrix elements?

Since $\omega=v_sQ$, they are $Q^2/Q=Q$ and $1/Q$. Both cases fit into
\begin{equation}
|M_{\mathbf Q}|^2=\frac{\hbar\Lambda_a^2}{2\rho v_sV}\,Q^a\,|F(q_z)|^2S(q)^2,
\qquad \Lambda_{1}=D,\quad \Lambda_{-1}=P .
\label{coupling}
\end{equation}
The form factor $F(q_z)=\int|\psi(z)|^2e^{iq_zz}dz$ comes from the subband wavefunction. For an inversion layer we take $\psi=\sqrt{b^3/2}\,z\,e^{-bz/2}$ for $z>0$, which gives
\begin{equation}
|F(q_z)|^2=\left(1+\frac{q_z^2}{b^2}\right)^{-3}.
\label{form}
\end{equation}

The factor $S$ describes screening, with $S=1$ if it is left out. To include it, treat the induced charge as a sheet at the interface between two half-spaces with dielectric constants $\varepsilon_1$ and $\varepsilon_2$, without a nearby gate. The sheet potential decays as $e^{-q|z|}$ on both sides. The jump of the displacement field then gives an interaction $e^2/(2\varepsilon_0\bar\varepsilon q)$, with $\bar\varepsilon=(\varepsilon_1+\varepsilon_2)/2$.

For $q\le2k_F$, the static response of a degenerate two-dimensional gas equals its density of states $gm/2\pi\hbar^2$. A total potential energy $U$ thus induces the density $-gmU/2\pi\hbar^2$. Adding the induced potential to the applied one gives $U=U_{\rm ext}-(q_s/q)U$, so
\begin{equation}
S(q)=\frac{q}{q+q_s},\qquad
q_s=\frac{gme^2}{4\pi\varepsilon_0\bar\varepsilon\hbar^2}.
\label{screen}
\end{equation}
The wavevector $q_s$ does not depend on $k_F$. The static response is justified by the premise on $v_s/v_F$, because $\omega/(v_Fq)=(v_s/v_F)(Q/q)$ tends to zero at each fixed phonon direction out of the normal.

\subsection*{3. Net emission by a drifting gas}

Emission takes an electron from $\mathbf k+\mathbf q$ to $\mathbf k$, and absorption does the reverse. The golden rule gives the net emission rate into mode $\mathbf Q$:
\begin{equation}
\Gamma_{\mathbf Q}=\frac{2\pi}{\hbar}|M_{\mathbf Q}|^2g\sum_{\mathbf k}
B\,\delta(E_{\mathbf k+\mathbf q}-E_{\mathbf k}-\hbar\omega),
\label{golden}
\end{equation}
\begin{equation}
B=f_{\mathbf k+\mathbf q}(1-f_{\mathbf k})(N+1)-f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})N .
\end{equation}

\textbf{Predict:} what must happen to $B$ when $\mathbf u=0$?

It must vanish, because electrons and phonons are then in mutual equilibrium. To see what drift changes, use $f/(1-f)=e^{-(E-\hbar\mathbf k\cdot\mathbf u-\mu)/k_BT}$ with chemical potential $\mu$, energy conservation, and $N+1=Ne^{\hbar\omega/k_BT}$:
\begin{equation}
B=Nf_{\mathbf k}(1-f_{\mathbf k+\mathbf q})
\left(e^{\hbar\mathbf q\cdot\mathbf u/k_BT}-1\right)
\simeq N f_0(E_k)[1-f_0(E_k+\hbar\omega)]\frac{\hbar\mathbf q\cdot\mathbf u}{k_BT}.
\label{balance}
\end{equation}
The last form is the first order in $\mathbf u$.

\subsection*{4. The sum over electrons}

Let $\phi$ be the angle between $\mathbf k$ and $\mathbf q$. The argument of the delta function is $(\hbar^2kq/m)\cos\phi+\hbar^2q^2/2m-\hbar\omega$. Relative to the first coefficient, the last term has size $(v_s/v_F)(Q/q)$ and drops out at leading order. The excluded directions near the layer normal shrink to zero in this limit. Setting $k=k_F$, we have two solutions for $\phi$, so
\begin{equation}
\int_0^{2\pi}\delta(\ldots)\,d\phi=
\frac{2m}{\hbar^2k_Fq\,s(q)},\qquad
s(q)=\sqrt{1-\left(\frac{q}{2k_F}\right)^2},\quad q<2k_F .
\label{angle}
\end{equation}

\textbf{Predict:} over what energy window can electrons take part when $\hbar\omega\gg k_BT$?

The initial state must be filled and the final state empty, so the window tends to $\hbar\omega$. At any temperature the degenerate gas gives
\begin{equation}
\int f_0(E)[1-f_0(E+\hbar\omega)]\,dE=\hbar\omega\,(N+1).
\label{window}
\end{equation}
For area $A$, use $\sum_{\mathbf k}=A\int k\,dk\,d\phi/4\pi^2$ and $k\,dk=m\,dE/\hbar^2$:
\begin{equation}
\sum_{\mathbf k}f_0(1-f_0')\,\delta(\ldots)=
\frac{Am^2\hbar\omega(N+1)}{2\pi^2\hbar^4k_Fq\,s(q)},
\label{ksum}
\end{equation}
where $f_0'$ denotes $f_0(E_k+\hbar\omega)$.

\subsection*{5. The momentum-loss rate}

Each net emission removes $\hbar\mathbf q$ from the gas. Averaging $\mathbf q(\mathbf q\cdot\mathbf u)$ over in-plane directions gives $q^2\mathbf u/2$. The displaced disc carries $\mathbf P=Anm\mathbf u$. Dividing the loss $\sum_{\mathbf Q}\hbar\mathbf q\Gamma_{\mathbf Q}$ by this momentum and inserting $n=gk_F^2/4\pi$ yields
\begin{equation}
\frac1{\tau_{\rm tr}}=\frac{2m}{\hbar^3k_F^3}\sum_{\mathbf Q}
|M_{\mathbf Q}|^2\,\frac{q}{s(q)}\,\frac{\hbar\omega}{k_BT}N(N+1).
\label{sumrate}
\end{equation}
At fixed $k_F$, the degeneracy $g$ has cancelled here and can enter only through $S$.

Now define
\begin{equation}
h(x)=xN(N+1)=\frac{x}{4\sinh^2(x/2)},\qquad
x=\frac{Q}{\kappa},\qquad \kappa=\frac{k_BT}{\hbar v_s}.
\end{equation}
With $\sum_{\mathbf Q}=V\int q\,dq\,dq_z/4\pi^2$ after the in-plane angular integration, the master formula is
\begin{equation}
\frac1{\tau_{\rm tr}}=C_a\int_0^{2k_F}\!dq\,\frac{q^2S(q)^2}{s(q)}
\int_{-\infty}^{\infty}\!dq_z\,|F(q_z)|^2Q^ah(Q/\kappa),
\qquad
C_a=\frac{m\Lambda_a^2}{4\pi^2\hbar^2\rho v_sk_F^3}.
\label{master}
\end{equation}

\subsection*{6. Low temperature: count the powers}

Let $\kappa$ be much smaller than $k_F$ and $b$, and also than $q_s$ if screening is included. For $Q\ge k_F$ the factor $h$ is exponentially small, while the singularity of $1/s$ is integrable. That region therefore contributes less than any power of $T$ as $T\to0$. For $Q<k_F$ the remaining factors are bounded, and dominated convergence permits
\begin{equation}
s\to1,\qquad |F|^2\to1,\qquad S^2\to(q/q_s)^{2\sigma},
\end{equation}
where $\sigma=0$ without screening and $\sigma=1$ with it.

\textbf{Predict:} collect the powers of wavevector in \eqref{master}. What is the exponent of $T$?

There are two from $dq\,dq_z$, two from $q^2$, $a$ from the coupling and $2\sigma$ from screening:
\begin{equation}
p=4+a+2\sigma .
\label{p}
\end{equation}
For the coefficient, set $q=\kappa x\sin\theta$ and $q_z=\kappa x\cos\theta$, with $0<\theta<\pi$. The measure is $\kappa^2x\,dx\,d\theta$, and the integral separates. Its radial part follows from the expansion $e^x/(e^x-1)^2=\sum_{j\ge1}je^{-jx}$:
\begin{equation}
\int_0^\infty\frac{x^p}{4\sinh^2(x/2)}\,dx=p!\,\zeta(p).
\label{moment}
\end{equation}
The angular part is
\begin{equation}
A_0=\int_0^\pi\sin^2\theta\,d\theta=\frac{\pi}{2},\qquad
A_1=\int_0^\pi\sin^4\theta\,d\theta=\frac{3\pi}{8}.
\end{equation}
Hence
\begin{equation}
\boxed{\;\frac1{\tau_{\rm tr}}=
\frac{m\Lambda_a^2}{4\pi^2\hbar^2\rho v_s}\,
\frac{A_\sigma\,p!\,\zeta(p)}{k_F^3\,q_s^{2\sigma}}
\left(\frac{k_BT}{\hbar v_s}\right)^p\;}
\label{result}
\end{equation}
with the four cases
\begin{center}
\begin{tabular}{lcc}
Coupling & unscreened & screened\\ \hline
Deformation potential ($a=1$) & $p=5$ & $p=7$\\
Piezoelectric ($a=-1$) & $p=3$ & $p=5$
\end{tabular}
\end{center}

All four carry $k_F^{-3}$ at fixed $m$, $\bar\varepsilon$ and coupling. Its origin can be traced: the small-angle momentum loss $1-\cos\vartheta=q^2/2k_F^2$, with $\vartheta$ the scattering angle, supplies two powers, and the factor $1/v_F$ supplies the third.

\subsection*{7. High temperature: when is the law linear?}

\textbf{Predict:} for the deformation potential, is $T\gg T_{BG}$ sufficient for a rate proportional to $T$?

The in-plane wavevector stops at $2k_F$, but $q_z$ is limited by the form factor. Its scale $b$ defines a second temperature,
\begin{equation}
T_b=\frac{\hbar v_sb}{k_B}.
\end{equation}
If $T$ is much larger than both $T_{BG}$ and $T_b$, then $h(Q/\kappa)\to\kappa/Q$ for the wavevectors that matter. The inequality $\sinh y\ge y$ for $y\ge0$ gives $h(Q/\kappa)\le\kappa/Q$. The integrals with this bound converge, so the limit may be taken inside them. No other factor in \eqref{master} depends on $T$, which gives $p=1$ for both couplings, with or without screening.

For the unscreened deformation potential, the remaining integrals are $\int_0^{2k_F}q^2dq/s=2\pi k_F^3$ and $\int|F|^2dq_z=3\pi b/8$. Therefore
\begin{equation}
\frac1{\tau_{\rm tr}}=\frac{mD^2k_BT}{\hbar^3\rho v_s^2}\,\frac{3b}{16}.
\label{linear}
\end{equation}
The factor $k_F^{-3}$ has disappeared.

For the deformation potential, a layer thin enough that $T_{BG}\ll T\ll T_b$ behaves differently. Then $F\to1$ and $Q\to|q_z|$ over the thermal range, and the inner integral becomes $2\kappa^2\int_0^\infty xh(x)\,dx=2\pi^2\kappa^2/3$. The unscreened deformation rate is
\begin{equation}
\frac1{\tau_{\rm tr}}=\frac{\pi mD^2}{3\hbar^2\rho v_s}
\left(\frac{k_BT}{\hbar v_s}\right)^2 .
\label{thin}
\end{equation}
So the answer to the question is no: the linear law for the deformation potential also requires $T\gg T_b$.

\subsection*{8. Numerical illustration: a silicon MOSFET model}

Take an inversion layer at $T=$ 1 K with $n=$ 0.05 $\mathrm{nm^{-2}}$ and no piezoelectric coupling. Two compiled values for silicon enter: $C_{11}=$ 165.64 GPa (Oses 2018) and the static dielectric constant 11.7 (300 K, Ioffe Institute), which the model carries over to the present temperature.

The other parameters are assumed: $m=$ 0.2 $m_e$, $g=$ 4, $D=$ 10 eV, $b=$ 1 $\mathrm{nm^{-1}}$, $\rho=$ 2300 $\mathrm{kg\,m^{-3}}$, and an oxide dielectric constant of 4. The model is elastically isotropic, with longitudinal modulus $\rho v_s^2=C_{11}$, and the same elastic medium fills both sides of the interface.

\textbf{Predict:} which entry of the table applies?

The coupling is a deformation potential and the model includes screening, so $p=7$. First find the scales:
\begin{itemize}
\item $v_s=\sqrt{C_{11}/\rho}=$ 8.49 km/s and $k_F=\sqrt{4\pi n/g}=$ 0.396 $\mathrm{nm^{-1}}$.
\item $v_s/v_F=$ 0.0370, the small parameter of the derivation.
\item $q_s=$ 1.93 $\mathrm{nm^{-1}}$ and $\kappa=$ 0.0154 $\mathrm{nm^{-1}}$.
\item $T_{BG}=$ 51.4 K and $T_b=$ 64.8 K.
\end{itemize}
Here $\kappa$ is less than a tenth of each of $k_F$, $b$ and $q_s$. Equation \eqref{result} then gives
\begin{center}
\begin{tabular}{lc}
Model calculation & $1/\tau_{\rm tr}$ ($\mathrm{s^{-1}}$)\\ \hline
Screened power law, $p=7$ & 294\\
Screened master formula \eqref{master} & 264\\
Unscreened power law, $p=5$ & 1.50 × 10⁵
\end{tabular}
\end{center}

The master formula gives 0.897 times the screened power law. Screening lowers the power-law rate by a factor of 509.

\textbf{Predict:} by what factor does the screened power law fall if the temperature is halved at fixed density?

The factor is $2^7=$ 128. If instead the density is doubled at fixed temperature, $k_F^{-3}\propto n^{-3/2}$ lowers the rate by a factor of $2^{3/2}=$ 2.83.